# Oxygen Vacancies in an Amorphous Oxide: Disorder and Site Saturation

In a crystal, equivalent oxygen sites share one vacancy formation energy. In an amorphous gate oxide each site has its own surroundings and its own energy. This problem asks what single energy can stand for the whole distribution when vacancies are rare, and when that energy gives the wrong concentration.

**The model.** The oxide has many oxygen sites, each either filled or vacant. Making site $i$ vacant costs

$$E_i=E_i^{\rm vacant}-E_i^{\rm filled}+\mu_{\rm O},$$

where $\mu_{\rm O}$ is the chemical potential of the reservoir that receives the oxygen atom. The vacancies are neutral and do not interact. The site energies are frozen into the glass, while oxygen exchanges with the reservoir until equilibrium is reached at temperature $T$. The energies follow the Gaussian density

$$g(E)=\frac{1}{s\sqrt{2\pi}}\exp\left[-\frac{(E-E_0)^2}{2s^2}\right],\qquad E_0>0,$$

with mean $E_0$ and standard deviation $s$, both held fixed when $T$ changes. We write $\beta=1/kT$, with $k$ the Boltzmann constant, and call $c$ the vacant fraction of oxygen sites.

## (a) Express $c$ as an integral over the site energies.

**Solution.** Take the filled site as the zero of energy. Each site then contributes two terms, 1 (filled) and $e^{-\beta E_i}$ (vacant). Because the sites are independent, the grand partition function is a product,

$$\Xi=\prod_i\left(1+e^{-\beta E_i}\right).$$

The probability that a site of energy $E$ is vacant is the vacant term divided by the sum of both:

$$f(E)=\frac{e^{-\beta E}}{1+e^{-\beta E}}=\frac{1}{1+e^{\beta E}}.$$

This has the Fermi form because a site can lose at most one oxygen atom. For a large number of sites, the average over sites becomes an integral:

$$c=\int_{-\infty}^{\infty}g(E)\,f(E)\,dE. \tag{1}$$

Degeneracy and vibrational entropy have been left out. If they multiply the vacant term by a factor $w$ common to all sites, then $w\,e^{-\beta E}=e^{-\beta(E-kT\ln w)}$, and $E_0$ is replaced by $E_0-kT\ln w$.

## (b) Suppose that every site that matters is rarely vacant. Find $c$ and the effective formation energy defined by $c=e^{-E_{\rm eff}/kT}$.

**Solution.** For a rarely vacant site $e^{-\beta E}\ll1$, so $f\approx e^{-\beta E}$. Call the resulting fraction $c_d$. With $x=E-E_0$,

$$c_d=\frac{e^{-\beta E_0}}{s\sqrt{2\pi}}\int_{-\infty}^{\infty}\exp\left[-\frac{x^2}{2s^2}-\beta x\right]dx.$$

To complete the square, expand

$$\frac{(x+\beta s^2)^2}{2s^2}=\frac{x^2}{2s^2}+\beta x+\frac{\beta^2s^2}{2}.$$

The exponent in the integral is therefore

$$-\frac{x^2}{2s^2}-\beta x=-\frac{(x+\beta s^2)^2}{2s^2}+\frac{\beta^2s^2}{2}.$$

The remaining Gaussian is shifted but keeps its width, so its integral is $s\sqrt{2\pi}$ and cancels the prefactor:

$$c_d=\exp\left[-\beta E_0+\frac{\beta^2s^2}{2}\right]. \tag{2}$$

Taking $-kT\ln c_d$ gives

$$E_{\rm eff}=E_0-\frac{s^2}{2kT}. \tag{3}$$

The mean energy is lowered by the variance divided by $2kT$. Sites a given amount below the mean gain more Boltzmann weight than sites the same amount above it lose, so disorder raises the concentration. As $s\to0$ the ordinary result for a single energy returns.

## (c) Which sites carry the vacancies in this limit, and what energy does an Arrhenius plot of $c_d$ give?

**Solution.** The energy distribution of the vacancies present is the site density times the Boltzmann factor, normalized. By the algebra of part (b),

$$p(E)=\frac{g(E)e^{-\beta E}}{c_d}=\frac{1}{s\sqrt{2\pi}}\exp\left[-\frac{(E-E^*)^2}{2s^2}\right],\qquad E^*=E_0-\frac{s^2}{kT}. \tag{4}$$

The vacancies sit on sites centred $s^2/kT$ below the mean, which is $s/kT$ standard deviations down the tail.

The slope of an Arrhenius plot follows from $\ln c_d=-\beta E_0+\beta^2s^2/2$:

$$-\frac{d\ln c_d}{d\beta}=E_0-\beta s^2=E^*. \tag{5}$$

The slope is lowered by twice as much as $E_{\rm eff}$. The two energies differ because $E_{\rm eff}$ is a free energy that itself depends on temperature. Its entropy is

$$-\frac{\partial E_{\rm eff}}{\partial T}=-\frac{s^2}{2kT^2}.$$

This is negative because the vacancy is confined to a small, favourable subset of the sites. A straight line fitted over a narrow temperature range around $T$ has slope energy $E^*$ and prefactor $c_de^{\beta E^*}=e^{-\beta^2s^2/2}$, which is less than one. Using the fitted slope as $E_{\rm eff}$ while setting the prefactor to one would overestimate the concentration.

## (d) Find the relative error of the dilute law without assuming that it is small. When does it reach one half?

**Solution.** The definition of $f$ gives $f(1+e^{-\beta E})=e^{-\beta E}$, hence

$$f=e^{-\beta E}(1-f).$$

Insert this in equation (1) and use $g\,e^{-\beta E}=c_d\,p$:

$$c=c_d\int p(E)\,[1-f(E)]\,dE=c_d(1-R),\qquad R=\int p(E)f(E)\,dE. \tag{6}$$

No approximation has been made. $R$ is the shortfall of the true fraction relative to $c_d$, and it equals the vacancy probability averaged over the shifted Gaussian. The dilute law therefore requires rare vacancies on the sites that dominate the Boltzmann average. A small average over all sites is a weaker statement.

For the point of half loss, note that

$$f(E)+f(-E)=\frac{1}{1+e^{\beta E}}+\frac{e^{\beta E}}{e^{\beta E}+1}=1.$$

If $E^*=0$, then $p(E)=p(-E)$. Averaging $f(E)$ and $f(-E)$ with this even weight gives the same number $R$ twice, and their sum is one, so $R=1/2$. Since $f$ falls as $E$ rises, moving $p$ to higher energy at fixed $T$ and $s$ lowers $R$. Thus $R<1/2$ when $E^*>0$ and $R>1/2$ when $E^*<0$. Setting $E^*=0$ gives

$$kT_s=\frac{s^2}{E_0}. \tag{7}$$

At $T_s$ the dilute law is too large by a factor of two, and below $T_s$ by more. At a fixed temperature the same condition reads $s=\sqrt{E_0kT}$.

The vacant fraction at this point can be tiny. Inserting $\beta=E_0/s^2$ in equation (2) and halving gives

$$c(T_s)=\frac12\exp\left[-\frac{E_0^2}{s^2}+\frac{E_0^2}{2s^2}\right]=\frac12\exp\left[-\frac{E_0^2}{2s^2}\right].$$

A value $c\ll1$ is thus no proof that the dilute law holds.

## (e) Half loss marks failure. Find a condition that guarantees $R<\delta$ for a chosen small $\delta$.

**Solution.** For every energy $f(E)<e^{-\beta E}$. Replacing $f$ in $R$ by this larger function leaves the average of an exponential over a Gaussian centred at $E^*$. This is the integral of part (b) with $E_0$ replaced by $E^*$:

$$R<\exp\left[-\beta E^*+\frac{\beta^2s^2}{2}\right]=\exp\left[-\beta E_0+\frac{3\beta^2s^2}{2}\right]. \tag{8}$$

The last step uses $-\beta E^*=-\beta E_0+\beta^2s^2$. Requiring the right side to be at most $\delta$, taking the logarithm and multiplying by $-kT$ gives

$$E_0\ge\frac{3s^2}{2kT}+kT\ln\frac1\delta. \tag{9}$$

The condition is sufficient but not necessary, because (8) is a bound. To find the temperatures that satisfy it, set $L=\ln(1/\delta)$ and multiply by $kT$:

$$L(kT)^2-E_0kT+\frac{3s^2}{2}\le0.$$

When $E_0^2\ge6s^2L$, this holds between the roots

$$kT_\pm=\frac{E_0\pm\sqrt{E_0^2-6s^2L}}{2L}.$$

The lower limit comes from disorder: on cooling, the weight moves to sites that are mostly vacant. The upper limit comes from ordinary thermal creation of vacancies: when $kT$ is no longer small compared with $E_0$, even a typical site has an appreciable chance of being vacant.

## (f) Compare the dilute law and the true fraction on cooling.

**Solution.** Equation (5) shows that the slope of $\ln c_d$ vanishes at $\beta=E_0/s^2$, which is $T=T_s$. The second derivative of $\ln c_d$ with respect to $\beta$ is $s^2>0$, so this is a minimum. Below $T_s$ the dilute law predicts more vacancies on further cooling.

For the true fraction, differentiate $f$ at fixed $E$:

$$\frac{\partial f}{\partial T}=\frac{E}{kT^2}f(1-f).$$

The product $f(1-f)$ is even in $E$, because $E\to-E$ exchanges $f$ and $1-f$. Combining the contributions of $E$ and $-E$ gives

$$\frac{dc}{dT}=\int_0^\infty\frac{E}{kT^2}f(1-f)\,[g(E)-g(-E)]\,dE>0.$$

The bracket is positive because $g(E)/g(-E)=e^{2EE_0/s^2}>1$ for $E>0$. The equilibrium fraction therefore falls on cooling at every temperature. As $T\to0$, $f$ becomes one for $E<0$ and zero for $E>0$, so

$$c\to\int_{-\infty}^0g(E)\,dE=\Phi\left(-\frac{E_0}{s}\right),$$

where $\Phi$ is the cumulative distribution of a standard normal variable. The false rise of $c_d$ comes from sites with $E<0$: there $e^{-\beta E}$ exceeds one, as if a site could hold several vacancies.

## (g) Evaluate the results for amorphous HfO$_2$ in contact with an oxygen-scavenging metal at 673 K.

**Solution.** Take as rough values $E_0=1.2$ eV, $s=0.20$ eV and $5.5\times10^{22}$ oxygen sites per cm$^3$. The thermal energy is $kT=0.0580$ eV, so $s/kT=3.45$. The lowering is

$$\frac{s^2}{2kT}=\frac{0.0400}{2(0.0580)}=0.345\ {\rm eV},$$

and therefore

$$E_{\rm eff}=1.2-0.345=0.855\ {\rm eV},\qquad E^*=1.2-0.690=0.510\ {\rm eV}.$$

The dilute fraction is $e^{-0.855/0.0580}\approx3.9\times10^{-7}$, or $2.2\times10^{16}$ cm$^{-3}$. With the same mean energy and no disorder the density would be $5.7\times10^{13}$ cm$^{-3}$, smaller by a factor of about 380.

Direct integration of equation (1) gives $2.1\times10^{16}$ cm$^{-3}$, with $R=0.012$. The bound (8) gives 0.058, so it is safe but loose here. The Arrhenius slope of the true fraction is 0.515 eV, close to $E^*$ and far from $E_{\rm eff}$.

Half loss occurs at $kT_s=0.0400/1.2=0.0333$ eV, or $T_s=387$ K. The true fraction there is only $7.6\times10^{-9}$. A loss of ten per cent is reached at 502 K, while condition (9) guarantees less than that from 650 K upward. Its upper limit, near 5400 K, has no meaning for a solid oxide.

With $E_0$ and $s$ fixed, the equilibrium densities are:

| $T$ (K) | dilute (cm$^{-3}$) | true (cm$^{-3}$) | $R$ |
|---|---|---|---|
| 300 | $3.8\times10^{15}$ | $1.7\times10^{14}$ | 0.95 |
| 400 | $8.5\times10^{14}$ | $4.9\times10^{14}$ | 0.43 |
| 500 | $2.1\times10^{15}$ | $1.9\times10^{15}$ | 0.10 |
| 673 | $2.17\times10^{16}$ | $2.14\times10^{16}$ | 0.012 |

Between 400 and 300 K the dilute value rises and the true one falls, as part (f) requires. The cold limit is $5.4\times10^{13}$ cm$^{-3}$.

Now widen the distribution to $s=0.30$ eV, keeping $E_0$ and $T=673$ K. This exceeds the critical width $\sqrt{E_0kT}=0.264$ eV, and $E^*=-0.35$ eV. The dilute law gives $c_d=6.7\times10^{-4}$ against a true $c=8.9\times10^{-5}$. It is 7.5 times too large although fewer than one site in ten thousand is vacant.

## (h) The result relies on the far tail of the Gaussian. What happens if the tail is cut off, or if the sample is small?

**Solution.** Suppose that no site lies below $E_0-ms$. The remaining part of $g$ must be divided by its area $\Phi(m)$. In the dilute integral, the part of $p$ above the cutoff survives. Measured from $E^*$ in units of $s$, the cutoff lies at

$$\frac{E_0-ms-E^*}{s}=\frac{s}{kT}-m,$$

and the fraction of a normal distribution above this point is $\Phi(m-s/kT)$. Hence

$$c_d\to c_d\,\frac{\Phi(m-s/kT)}{\Phi(m)}.$$

For $s=0.20$ eV at 673 K the factor is 0.71 for $m=4$ and 0.33 for $m=3$. A Gaussian fitted to the central part of a distribution does not settle which value applies.

The half loss of part (d) depends even more on the tail. At $T_s$ the weight $p$ is centred at $E=0$, which lies $E_0/s=6$ standard deviations below the mean for $s=0.20$ eV. If the cutoff leaves only sites with $E\gg kT$, every site is rarely vacant and the dilute integral, taken with the cutoff, stays accurate. Equation (2) then fails on cooling because the tail it assumes is missing, not because sites saturate. The values of $T_s$ and the cold limit in part (g) therefore belong to an ideal, complete Gaussian.

A finite sample has a related difficulty, since it may contain no site near $E^*$. In random samples of 192 sites, the size of a modest simulation cell, the median of the sample-averaged vacancy probability is 0.36 of the true $c$. The average over many such cells is still $c$, but rare cells carry much of it. For a film of $30\times30\times2$ nm$^3$, with 99,000 sites, the median ratio is about 0.9. Such a film holds 0.039 vacancies on average, so most films of this size hold none.

## (i) Set the model beside a real gate stack. Which assumptions matter most?

**Solution.** The chosen $E_0$ belongs to strongly oxygen-poor conditions; under oxygen-rich conditions the formation energy in HfO$_2$ is several eV higher. For equal changes in eV from the values of part (g), $c$ responds more strongly to the width: going from 0.20 to 0.30 eV raises the true $c$ about 230 times, while lowering $E_0$ by the same 0.10 eV raises it less than sixfold. Real films may also crystallize during hot processing, after which the Gaussian of a glass need not apply. A fixed $E_0$ suits a reservoir whose $\mu_{\rm O}$ varies little with temperature. Otherwise half loss must be found from $kT=s^2/E_0(T)$, and equation (5) gains a term from the change of $E_0$.

**Charge.** If the Fermi level lies $\Delta$ below the level at which the neutral and doubly positive vacancies are equally stable, the charged state costs $E-2\Delta$. With the same $\Delta$ at every site, and with the singly charged vacancy neglected, the vacant term becomes $e^{-\beta E}(1+e^{2\beta\Delta})$, which lowers $E_0$ by $kT\ln(1+e^{2\beta\Delta})$. For $\Delta=0.10$ eV at 673 K, $E_0$ falls to 1.00 eV, $c$ rises 30 times and $R$ grows to 0.086. When $2\Delta\gg kT$ and the sites that matter are still rarely vacant, $c$ grows as $e^{2\Delta/kT}$. An error of $kT$ in $\Delta$ then changes $c$ by $e^2\approx7$. For the values of part (g) saturation sets in before this limit is reached: the factor is about 6 at $\Delta=0.10$ eV and about 5 at $\Delta=0.20$ eV, where $R=0.31$. These figures hold the Fermi level fixed and ignore the space charge of the vacancies. The neutral model should be used only when the Fermi level is known to favour neutral vacancies. By comparison, one $k$ of net formation entropy raises $c$ by a factor of 2.7.

**Interactions.** Take ten neighbouring oxygen sites and a binding energy of 0.30 eV between adjacent vacancies, both rough. The expected number of vacant neighbours of a vacancy, multiplied by $e^{0.30\,{\rm eV}/kT}$, measures the tendency to pair. It is $7\times10^{-4}$ if neighbouring site energies are unrelated, and 14 if they are equal. A value above one means that the independent-site model cannot be trusted; it is not a prediction of a 14-fold rise. Spatial correlation of the site energies therefore decides whether isolated pairs matter. The estimate does not cover larger clusters. If 0.30 eV were gained for every adjacent pair, a fully vacant region would gain $5\times0.30=1.5$ eV per site, more than $E_0$, and the dilute state would not be the equilibrium state even with unrelated site energies. The binding in larger clusters must therefore be known before interactions are neglected.

**Equilibration.** With a rough hopping barrier of 2.0 eV out of a site of mean energy and an attempt rate of $10^{13}$ s$^{-1}$, a vacancy moving among such sites makes about 19 hops in 1800 s at 673 K. The barrier cannot be the same for every hop. Detailed balance requires the rate from site $i$ to site $j$ to exceed the reverse rate by $e^{\beta(E_i-E_j)}$, and equal rates would spread the vacancies evenly over all sites instead of following equation (4). If all saddle points lie at one energy, the barrier out of a site at $E^*$ is higher by $E_0-E^*=0.69$ eV and a vacancy there makes about $10^{-4}$ hops; averaged over $p(E)$ the number is $19\,e^{-\beta E_0}/c_d\approx0.05$. In addition, only a fraction $\Phi(-s/kT)$, about one site in 3500, lies below $E^*$, so with unrelated site energies a vacancy must visit far more than 19 sites to find one. Even a random walk of 19 steps covers only about $\sqrt{19}\approx4$ hop lengths, so equilibrium across even a thin film is doubtful. At $T_s$ the expected number of hops out of a site of mean energy in the same time is about $10^{-10}$. For these values the equilibrium curve near and below $T_s$ would not be followed on cooling; if the cooling is fast, the vacancy population stays close to the one left by the anneal. A much lower barrier, which charged vacancies may have, would let the population follow equilibrium to lower temperatures. With the barrier assumed here and within the neutral model, a large saturation error in practice needs a distribution wide enough to put $T_s$ near or above the anneal temperature, and a tail that really extends below $E=0$. The case $s=0.30$ eV, where $T_s=870$ K, meets the first condition; the second requires sites more than four standard deviations below the mean. The numerical output below lists the values behind these estimates.

## Table of computed values

```
E0 = 1.20 eV, s = 0.20 eV, T = 673 K
oxygen site density = 5.50e+22 cm^-3
kT = 0.05799 eV, s/kT = 3.449
lowering s^2/(2kT) = 0.3449 eV
effective energy E_eff = 0.8551 eV
shifted centre E* = 0.5103 eV
Arrhenius slope, true c = 0.5149 eV
no-disorder fraction = 1.032e-09
no-disorder density = 5.677e+13 cm^-3
disorder enhancement, dilute = 382.4
dilute fraction = 3.9469e-07
true fraction = 3.8985e-07
dilute density = 2.171e+16 cm^-3
true density = 2.144e+16 cm^-3
saturation loss R = 0.0123
bound on R = 0.0577
half-loss temperature T_s = 386.8 K
true/dilute at T_s = 0.500000
true fraction at T_s = 7.615e-09
R = 0.1 reached at T = 501.8 K
R < 0.1 guaranteed from 650 to 5398 K
critical width at 673 K = 0.2638 eV
cold-limit fraction = 9.866e-10
cold-limit density = 5.426e+13 cm^-3
T (K), dilute (cm^-3), true (cm^-3), R
300, 3.782e+15, 1.719e+14, 0.9545
400, 8.542e+14, 4.911e+14, 0.4251
500, 2.107e+15, 1.891e+15, 0.1027
673, 2.171e+16, 2.144e+16, 0.0123
900, 2.915e+17, 2.906e+17, 0.0031
broad case s = 0.30 eV: E* = -0.3519 eV
broad T_s = 870.3 K
broad dilute fraction = 6.674e-04, true = 8.939e-05
broad dilute/true = 7.47
tail cut at 3 s: factor 0.327
tail cut at 4 s: factor 0.709
192-site cell: median/true = 0.362
99000-site film: median/true = 0.902
mean vacancies in that film = 0.0386
Fermi level 0.10 eV below 2+/0 level:
  shifted mean = 0.9982 eV
  c rises by factor 30.0
  R becomes 0.0856
one k of entropy: c factor 2.689
binding 0.30 eV, 10 neighbours, pair weight:
  uncorrelated energies 6.88e-04
  fully correlated energies 14.20
hop barrier 2.0 eV, attempt rate 1e+13 s^-1
hops in 1800 s at 673 K = 19.0
hops in 1800 s at T_s = 1.6e-10
```
